# Tunnelling through a thin barrier with one graded edge: a numerical check

```python
# Result under test: replacing the outermost width w of a rectangular barrier
# (height phi, thickness d, mass m) by a linear ramp from zero, at fixed total
# thickness, multiplies the zero-energy WKB transmission exp(-2 int kappa dx)
# by exp(2 kappa0 w / 3), where kappa0 = sqrt(2 m phi) / hbar.
# Lengths are in nm, energies in eV, masses in free-electron masses.
# Wave matching, bias, image force, band dispersion and heat are sized too.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import airy, digamma

phi, d, w, m = 3.1, 1.5, 0.3, 0.5
free_k = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9  # 1/(nm sqrt(eV))
kappa0 = free_k * np.sqrt(m * phi)


def rectangle(x):
    return phi


def ramped(x):
    return phi * min(x / w, 1.0)


def exponent(profile, start, stop, kinks=(), energy=0.0, gap=np.inf):
    """WKB exponent 2 int kappa dx by quadrature, split at the kinks."""
    def kappa(x):
        u = max(profile(x) - energy, 0.0)
        return free_k * np.sqrt(m * u * (1 - u / gap))
    edges = [start, *kinks, stop]
    return 2 * sum(quad(kappa, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
                   for a, b in zip(edges[:-1], edges[1:]))


# --- main result: quadrature of the definition against the closed form
S_rect = exponent(rectangle, 0, d)
S_ramp = exponent(ramped, 0, d, [w])
T_rect, T_ramp = np.exp(-S_rect), np.exp(-S_ramp)
R = T_ramp / T_rect
R_formula = np.exp(2 * kappa0 * w / 3)
assert abs(R / R_formula - 1) < 1e-7
assert abs(R - 3.6) < 0.05
R_thick = np.exp(exponent(rectangle, 0, 2 * d)
                 - exponent(ramped, 0, 2 * d, [w]))
assert abs(R_thick / R - 1) < 1e-7
R_other_edge = np.exp(S_rect - exponent(lambda x: ramped(d - x), 0, d, [d - w]))
assert abs(R_other_edge / R - 1) < 1e-7

# --- placement of the ramp relative to the old edge at x = 0
R_centred = np.exp(S_rect - exponent(
    lambda x: phi * min((x + w / 2) / w, 1.0), -w / 2, d, [w / 2]))
R_outside = np.exp(S_rect - exponent(
    lambda x: phi * min((x + w) / w, 1.0), -w, d, [0.0]))
assert abs(R_centred / np.exp(-kappa0 * w / 3) - 1) < 1e-7
assert abs(R_outside / np.exp(-4 * kappa0 * w / 3) - 1) < 1e-7


# --- carrier energy above zero
def ratio_at_energy(energy):
    u = 1 - energy / phi
    return np.exp(2 * kappa0 * w * (np.sqrt(u) - 2 / 3 * u**1.5))


kT = const.k * 300 / const.e
for energy in (kT, 0.5):
    turn = w * energy / phi
    direct = np.exp(exponent(rectangle, 0, d, energy=energy)
                    - exponent(ramped, turn, d, [w], energy=energy))
    assert abs(direct / ratio_at_energy(energy) - 1) < 1e-7
R_thermal = ratio_at_energy(kT)
over_barrier = np.exp(-phi / kT)
assert over_barrier < 1e-20 * T_rect

# --- slow-variation measure |kappa'| / kappa^2 on the ramp
def slow_measure(x):
    return (x / w)**-1.5 / (2 * kappa0 * w)


def kappa_ramp(x):
    return free_k * np.sqrt(m * ramped(x))


for x in (0.05, 0.15, 0.28):
    h = 1e-5
    slope = (kappa_ramp(x + h) - kappa_ramp(x - h)) / (2 * h)
    assert abs(slope / kappa_ramp(x)**2 / slow_measure(x) - 1) < 1e-6
x_unity = w * (2 * kappa0 * w)**(-2 / 3)
assert abs(slow_measure(x_unity) - 1) < 1e-12

# --- wave matching: Airy function on the ramp, thick barrier behind it
alpha = (kappa0**2 / w)**(1 / 3)
z_top = alpha * w
Ai, dAi, Bi, dBi = airy(z_top)
Ai0, dAi0, Bi0, dBi0 = airy(0.0)
mix = -(dAi + np.sqrt(z_top) * Ai) / (dBi + np.sqrt(z_top) * Bi)
foot = Ai0 + mix * Bi0
lam = -alpha * (dAi0 + mix * dBi0) / foot
A = np.exp(kappa0 * w) * (Ai + mix * Bi) / foot


def matched_ratio(kinetic, m_el=1.0):
    q = free_k * np.sqrt(m_el * kinetic) * m / m_el
    return A**2 * (kappa0**2 + q**2) / (lam**2 + q**2)


def wave_transmission(profile, kinetic, m_el=1.0):
    """Solve the wave equation from the exit edge back to the entry edge.
    State: psi and psi'/mass; both electrodes have the same band bottom."""
    v = free_k * np.sqrt(m_el * kinetic) / m_el
    state = np.array([1.0 + 0j, 1j * v])

    def rhs(x, y):
        return [m * y[1], free_k**2 * profile(x) * y[0]]
    for a, b in ((d, w), (w, 0.0)):
        state = solve_ivp(rhs, (a, b), state, method="DOP853",
                          rtol=1e-10, atol=1e-12).y[:, -1]
    return 1 / abs((state[0] + state[1] / (1j * v)) / 2)**2


kinetics = (0.1, 1.0, 5.0)
wave_rows = []
for kinetic in kinetics:
    t_rect = wave_transmission(rectangle, kinetic)
    t_ramp = wave_transmission(ramped, kinetic)
    v, b = free_k * np.sqrt(kinetic), kappa0 / m
    textbook = 1 / (1 + ((v**2 + b**2) / (2 * v * b))**2
                    * np.sinh(kappa0 * d)**2)
    assert abs(t_rect / textbook - 1) < 1e-6
    assert abs(t_ramp / t_rect / matched_ratio(kinetic) - 1) < 1e-5
    wave_rows.append((kinetic, t_rect, t_ramp, t_ramp / t_rect))
R_slow, R_fast = A**2 * (kappa0 / lam)**2, A**2
tiny, huge = 1e-5, 1e5
assert abs(wave_transmission(ramped, tiny) / wave_transmission(rectangle, tiny)
           / R_slow - 1) < 1e-3
assert abs(wave_transmission(ramped, huge) / wave_transmission(rectangle, huge)
           / R_fast - 1) < 1e-2
assert R_fast < R < R_slow

# --- voltage drop across the barrier: straight segments against quadrature
V = 1.0


def segments(points):
    """Exponent for a potential that is linear between (x, U) points."""
    total = 0.0
    for (xa, ua), (xb, ub) in zip(points[:-1], points[1:]):
        total += 2 / 3 * (xb - xa) * (ub**1.5 - ua**1.5) / (ub - ua)
    return 2 * free_k * np.sqrt(m) * total


x_turn = (phi / w * d) / (phi / w + V / d)
S_bias = segments([(0, phi), (d, phi - V)])
S_entry = segments([(0, 0), (w, phi - V * w / d), (d, phi - V)])
S_exit = segments([(0, phi), (d - w, phi - V * (d - w) / d), (x_turn, 0)])
for closed, profile, stop, kinks in (
        (S_bias, lambda x: phi - V * x / d, d, []),
        (S_entry, lambda x: ramped(x) - V * x / d, d, [w]),
        (S_exit, lambda x: ramped(d - x) - V * x / d, x_turn, [d - w])):
    assert abs(exponent(profile, 0, stop, kinks) - closed) < 1e-6
R_entry, R_exit = np.exp(S_bias - S_entry), np.exp(S_bias - S_exit)
field = V / d * 10  # 1 V/nm = 10 MV/cm

# --- image force between two ideal-metal planes
eps_opt = 2.1
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def image_energy(x):
    a = x / d
    return coulomb / (4 * eps_opt * d) * (
        digamma(a) + digamma(1 - a) + 2 * np.euler_gamma)


n = np.arange(1, 200001)
for x in (0.2, 0.75, 1.1):
    series = -coulomb / (2 * eps_opt) * (
        1 / (2 * x) + np.sum(n * d / ((n * d)**2 - x**2) - 1 / (n * d)))
    assert abs(series - image_energy(x)) < 1e-8


def image_exponent(with_ramp, cells):
    x = (np.arange(cells) + 0.5) * d / cells
    u = phi * (np.minimum(x / w, 1) if with_ramp else 1.0) + image_energy(x)
    return 2 * free_k * np.sqrt(m) * np.sum(np.sqrt(np.maximum(u, 0))) * d / cells


S_img_rect, S_img_ramp = (image_exponent(r, 200000) for r in (False, True))
assert abs(S_img_rect - image_exponent(False, 50000)) < 1e-4
assert abs(S_img_ramp - image_exponent(True, 50000)) < 1e-4
R_image = np.exp(S_img_rect - S_img_ramp)

# --- two-band dispersion, smooth rise, and other masses
gap = 9.0
S_gap_rect = exponent(rectangle, 0, d, gap=gap)
S_gap_ramp = exponent(ramped, 0, d, [w], gap=gap)
R_gap = np.exp(S_gap_rect - S_gap_ramp)
assert R_gap < R
S_smooth = exponent(lambda x: phi * np.sin(np.pi * min(x / w, 1) / 2)**2,
                    0, d, [w])
R_smooth = np.exp(S_rect - S_smooth)
assert abs(R_smooth / np.exp(2 * kappa0 * w * (1 - 2 / np.pi)) - 1) < 1e-7
R_light, R_heavy = (R_formula**np.sqrt(mass / m) for mass in (0.4, 0.6))

print(f"barrier height {phi} eV, thickness {d} nm, ramp {w} nm, mass {m} m_e")
print(f"sqrt(2 m_e)/hbar = {free_k:.4f} 1/(nm sqrt(eV))")
print(f"kappa0 = {kappa0:.4f} 1/nm; kappa0*w = {kappa0*w:.4f} (no unit)")
print(f"WKB exponent, abrupt edge = {S_rect:.4f} (no unit)")
print(f"WKB exponent, ramped edge = {S_ramp:.4f} (no unit)")
print(f"exponent difference = {S_rect-S_ramp:.4f} (no unit)")
print(f"equivalent thinning w/3 = {(S_rect-S_ramp)/(2*kappa0):.4f} nm")
print(f"WKB transmission, abrupt = {T_rect:.3e} (no unit)")
print(f"WKB transmission, ramped = {T_ramp:.3e} (no unit)")
print(f"WKB ratio, quadrature = {R:.4f}; formula = {R_formula:.4f} (no unit)")
print(f"ratio, ramp centred on old edge = {R_centred:.4f} (no unit)")
print(f"ratio, ramp added outside = {R_outside:.4f} (no unit)")
print(f"|kappa'|/kappa^2 at ramp top = {slow_measure(w):.3f} (no unit)")
print(f"|kappa'|/kappa^2 reaches 1 at x = {x_unity:.3f} nm from the foot")
print(f"Airy scale alpha = {alpha:.4f} 1/nm; alpha*w = {z_top:.4f} (no unit)")
print(f"Bi admixture c = {mix:.5f} (no unit)")
print(f"lambda at foot = {lam:.4f} 1/nm; A = {A:.4f} (no unit)")
print("wave matching, electrode mass 1 m_e:")
for kinetic, t_rect, t_ramp, ratio in wave_rows:
    print(f"  kinetic {kinetic} eV: T abrupt {t_rect:.3e}, "
          f"ramped {t_ramp:.3e}, ratio {ratio:.3f}")
print(f"matched ratio, slow-electrode limit = {R_slow:.3f} (no unit)")
print(f"matched ratio, fast-electrode limit = {R_fast:.3f} (no unit)")
print(f"bias {V} V, mean field {field:.2f} MV/cm")
print(f"  exponent, abrupt edges = {S_bias:.3f} (no unit)")
print(f"  WKB ratio, ramp at entry = {R_entry:.3f} (no unit)")
print(f"  WKB ratio, ramp at exit = {R_exit:.3f} (no unit)")
print(f"image force, permittivity {eps_opt}: "
      f"mid-barrier shift {image_energy(d/2):.3f} eV")
print(f"  exponents abrupt {S_img_rect:.3f}, ramped {S_img_ramp:.3f}; "
      f"ratio {R_image:.3f}")
print(f"two-band dispersion, gap {gap} eV: exponents abrupt "
      f"{S_gap_rect:.3f}, ramped {S_gap_ramp:.3f}")
print(f"  WKB ratio = {R_gap:.3f} (no unit)")
print(f"WKB ratio, sine-squared rise = {R_smooth:.3f} (no unit)")
print(f"WKB ratio, mass 0.4 m_e: {R_light:.3f}; mass 0.6 m_e: {R_heavy:.3f}")
print(f"kT at 300 K = {kT:.5f} eV; WKB ratio at E = kT: {R_thermal:.3f}")
print(f"Boltzmann factor over the barrier, 300 K = {over_barrier:.1e} (no unit)")
print("every check passed")
```

Running it gives:

```
barrier height 3.1 eV, thickness 1.5 nm, ramp 0.3 nm, mass 0.5 m_e
sqrt(2 m_e)/hbar = 5.1232 1/(nm sqrt(eV))
kappa0 = 6.3783 1/nm; kappa0*w = 1.9135 (no unit)
WKB exponent, abrupt edge = 19.1349 (no unit)
WKB exponent, ramped edge = 17.8592 (no unit)
exponent difference = 1.2757 (no unit)
equivalent thinning w/3 = 0.1000 nm
WKB transmission, abrupt = 4.896e-09 (no unit)
WKB transmission, ramped = 1.753e-08 (no unit)
WKB ratio, quadrature = 3.5811; formula = 3.5811 (no unit)
ratio, ramp centred on old edge = 0.5284 (no unit)
ratio, ramp added outside = 0.0780 (no unit)
|kappa'|/kappa^2 at ramp top = 0.261 (no unit)
|kappa'|/kappa^2 reaches 1 at x = 0.123 nm from the foot
Airy scale alpha = 5.1376 1/nm; alpha*w = 1.5413 (no unit)
Bi admixture c = 0.00198 (no unit)
lambda at foot = 3.7197 1/nm; A = 1.3640 (no unit)
wave matching, electrode mass 1 m_e:
  kinetic 0.1 eV: T abrupt 1.224e-09, ramped 6.494e-09, ratio 5.307
  kinetic 1.0 eV: T abrupt 9.369e-09, ramped 4.037e-08, ratio 4.309
  kinetic 5.0 eV: T abrupt 1.936e-08, ramped 5.675e-08, ratio 2.931
matched ratio, slow-electrode limit = 5.470 (no unit)
matched ratio, fast-electrode limit = 1.861 (no unit)
bias 1.0 V, mean field 6.67 MV/cm
  exponent, abrupt edges = 17.497 (no unit)
  WKB ratio, ramp at entry = 3.658 (no unit)
  WKB ratio, ramp at exit = 5.430 (no unit)
image force, permittivity 2.1: mid-barrier shift -0.317 eV
  exponents abrupt 15.538, ramped 14.514; ratio 2.787
two-band dispersion, gap 9.0 eV: exponents abrupt 15.493, ramped 14.663
  WKB ratio = 2.293 (no unit)
WKB ratio, sine-squared rise = 4.017 (no unit)
WKB ratio, mass 0.4 m_e: 3.130; mass 0.6 m_e: 4.045
kT at 300 K = 0.02585 eV; WKB ratio at E = kT: 3.638
Boltzmann factor over the barrier, 300 K = 8.4e-53 (no unit)
every check passed
```
